# Two-Trap Chains and the T^(4/3) Conductance of an Amorphous Barrier: a numerical check

```python
# Result under test: the low-bias conductance through two-trap chains
# at strong repulsion between the traps,
#   G2 = 2 I2 Gamma(1/3)^3 e^2 S g^2 kT (a/2)^2 pi a gap K,
#   K = (G0^2 nu)^(1/3) exp(-2d/3a), nu proportional to T,
#   gap = d/3 + (a/3) ln(nu/G0), hence G2 ~ T^(4/3) times the slow factor gap.
# Symbols: d barrier thickness, a decay length of the trap amplitude,
# g trap density per volume and energy, S area, G0 lead attempt rate,
# nu hop prefactor, K common rate and gap trap separation that minimize the
# sum of inverse rates without occupation factors,
# I2 energy integral, u = energy/kT. Internal units: nm, eV, s.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import expit, gamma

e = sc.e
hbar = sc.hbar / e
kB = sc.k / e

# Assumed parameters for a leaky a-SiC:H copper-cap film; the deformation
# potential is set low, where the weak-coupling treatment holds
thickness, depth, mass = 10.0, 0.6, 0.4
g = 5e18 * 1e-21
area = 1e12
G0 = 1e14
deform, density_SI, sound_SI = 1.0, 2000.0, 8000.0
kappa, T0, bias, q_debye = 5.0, 40.0, 5e-4, 15.0
rho = density_SI / e * 1e-45
s = sound_SI * 1e9
a = sc.hbar / np.sqrt(2 * mass * sc.m_e * depth * e) * 1e9


def form_factor(q):
    x = np.maximum(q * a / 2, 1e-12)
    return np.arctan(x) / x


def hop_strength(r, energy, overlap_r, full):
    """Hop rate divided by energy*(1+N); full keeps interference and form."""
    t = 2 * depth * a / overlap_r * np.exp(-r / a)
    w = deform**2 * t**2 / (np.pi * rho * hbar**4 * s**5)
    if full:
        q = energy / (hbar * s)
        w = w * (1 - np.sinc(q * r / np.pi)) * form_factor(q)**2
    return w


def hop_shape(x):
    x = np.where(np.abs(x) < 1e-8, 1e-8, x)
    return x / (2 * np.sinh(x / 2))


def optimum(n, T, d):
    """Hop prefactor, common rate and trap separation for n traps."""
    N = n + 1
    nu = kB * T * hop_strength(0.0, 0.0, d / N, False)
    K = (G0**2 * nu**(n - 1))**(1 / N) * np.exp(-2 * d / (a * N))
    return nu, K, a / 2 * np.log(nu / K)


def energy_integral(n, step, weight=1.0, factor=1.0):
    """Integral of the geometric mean of the equilibrium flows."""
    axis = np.arange(-36, 26 + step / 2, step)
    u = np.meshgrid(*([axis] * n), indexing="ij", sparse=True)
    Z = 1 + weight * sum(np.exp(-x) for x in u)
    p = factor * expit(-u[0]) * expit(-u[-1])
    for x, y in zip(u[:-1], u[1:]):
        p = p * np.exp(-(x + y) / 2) * hop_shape(x - y)
    return np.sum(p**(1 / (n + 1)) / Z) * step**n


I = {1: energy_integral(1, 0.5), 2: energy_integral(2, 0.5),
     3: energy_integral(3, 1.0)}


def closed_G(n, T, d):
    """Closed conductance in siemens (n charge windows; for n=3 only half of the six)."""
    N = n + 1
    nu, K, gap = optimum(n, T, d)
    c = gamma(1 / N)**N / N
    return (e * area * g**n * (kB * T)**(n - 1) * K * (a / 2)**n
            * (np.pi * a * gap * N)**(n - 1) * c * n * I[n])


def centre_integral(c):
    """Integral over all y of 1/(cosh y + c)."""
    root = np.sqrt(np.maximum(np.abs(c * c - 1), 1e-30))
    val = np.where(c > 1, np.arccosh(np.maximum(c, 1)),
                   np.arccos(np.minimum(c, 1))) / root
    return 2 * np.where(np.abs(c - 1) < 1e-7, 1.0, val)


def brute_G(T, d, full=False, nodes=32):
    """Direct integral over energies and exact trap geometry, in siemens."""
    kT = kB * T
    gap = optimum(2, T, d)[2]
    x, w = np.polynomial.legendre.leggauss(nodes)
    t = 2.5 * (x + 1)
    split = (t**2)[None, :, None, None]
    w_split = (2 * t * 2.5 * w)[None, :, None, None]
    u = np.arange(-20, 15.0)[:, None, None, None]
    r1 = np.linspace(max(gap - 16 * a, 0.05 * a), gap + 14 * a, 76)
    r = r1[None, None, :, None]
    x, w = np.polynomial.legendre.leggauss(24)
    top = np.sqrt(np.minimum(30 * a, r1))[:, None]
    v = top * (x + 1) / 2
    excess = (v**2)[None, None]
    w_excess = (2 * v * top / 2 * w)[None, None]
    Z = 1 + np.exp(-u) + np.exp(-u - split)
    leads = np.sqrt(expit(-u) * expit(-u - split))
    strength = hop_strength(r, split * kT, r if full else d / 3, full)
    hop = strength * kT * np.exp(-u) * split / np.expm1(split) / Z
    P = Z / (G0 * leads) * np.exp((d - r + excess) / a)
    flow = centre_integral(1 / (2 * P * hop)) / (2 * P)
    flow = flow * w_excess
    flow = flow.sum(axis=3, keepdims=True) * w_split * 2 * np.pi * r
    total = flow.sum() * (r1[1] - r1[0]) * a / 2
    return e * area * g**2 * kT * 2 * 2 * total


def slope(function, T):
    hi, lo = 1.05 * T, 0.95 * T
    return np.log(function(hi) / function(lo)) / np.log(hi / lo)


def chain_flow(u1, u2, U, A, B, W):
    """Linear response of one chain to eV/kT, four charge states."""
    Z = 1 + np.exp(-u1) + np.exp(-u2) + np.exp(-u1 - u2 - U)
    r_hop = Z / (W * np.exp(-(u1 + u2) / 2) * hop_shape(u1 - u2))
    r_empty = Z / (A * expit(-u1)) + Z / (B * expit(-u2))
    r_full = (Z / (A * np.exp(-u2) * expit(-u1 - U))
              + Z / (B * np.exp(-u1) * expit(-u2 - U)))
    return 1 / (r_hop + r_empty * r_full / (r_empty + r_full))


def master_current(u1, u2, U, A, B, W, v):
    """Stationary current of the full master equation at bias v = eV/kT."""
    M = np.zeros((4, 4))  # states: 00, 10, 01, 11

    def link(i, j, forward, backward):
        M[j, i] += forward
        M[i, i] -= forward
        M[i, j] += backward
        M[j, j] -= backward
    fl0, fl1 = expit(v / 2 - u1), expit(v / 2 - u1 - U)
    fr0, fr1 = expit(-v / 2 - u2), expit(-v / 2 - u2 - U)
    link(0, 1, A * fl0, A * (1 - fl0))
    link(2, 3, A * fl1, A * (1 - fl1))
    link(0, 2, B * fr0, B * (1 - fr0))
    link(1, 3, B * fr1, B * (1 - fr1))
    x = u1 - u2
    link(1, 2, W * x / (1 - np.exp(-x)), W * x / (np.exp(x) - 1))
    M[3] = 1
    p = np.linalg.solve(M, [0, 0, 0, 1])
    return A * (fl0 * p[0] - (1 - fl0) * p[1]
                + fl1 * p[2] - (1 - fl1) * p[3])


def repulsion_number(U):
    """Integral of chain_flow over both energies and both log-rates."""
    logs = np.arange(-18, 25.0)
    al, be = logs[None, :, None], logs[None, None, :]
    A, B, W = np.exp(al), np.exp(be), np.exp(-al - be)
    u = np.arange(-U - 20, 16.0)
    return sum(chain_flow(x, u[:, None, None], U, A, B, W).sum() for x in u)


# Overlap of two short-range traps from their bound-state equation
r_test = 8 * a
kap = [brentq(lambda k: k - 1 / a - sg * np.exp(-k * r_test) / r_test,
              0.5 / a, 2 / a, xtol=1e-15, rtol=1e-14) for sg in (1, -1)]
half_split = depth * a**2 * (kap[0]**2 - kap[1]**2) / 2
t_test = 2 * depth * a / r_test * np.exp(-r_test / a)
assert abs(half_split / t_test - 1) < 2e-3

# Mixing amplitude by diagonalization
eps = 2 * kB * T0
vec = np.linalg.eigh([[eps / 2, t_test], [t_test, -eps / 2]])[1]
element = abs(vec[:, 0] @ np.diag([0.7, -0.2]) @ vec[:, 1])
assert abs(element / (t_test / eps * 0.9) - 1) < 1e-3

# Trap form factor from its charge density
q_test = 2.0
ff = quad(lambda r: 2 / a * np.exp(-2 * r / a)
          * np.sinc(q_test * r / np.pi), 0, 40 * a)[0]
assert abs(ff / form_factor(q_test) - 1) < 1e-6

# Golden rule by quadrature over phonon wave vectors, narrow Gaussian delta
q0 = eps / (hbar * s)
q = np.linspace(0.96 * q0, 1.04 * q0, 801)[:, None]
mu, w_mu = np.polynomial.legendre.leggauss(60)
width = 0.005 * eps
delta = (np.exp(-((hbar * s * q - eps) / width)**2 / 2)
         / (width * np.sqrt(2 * np.pi)))
bose = 1 / np.expm1(hbar * s * q / (kB * T0))
coupling = deform**2 * q**2 * hbar / (2 * rho * s * q) * form_factor(q)**2
phase = np.abs(1 - np.exp(1j * q * r_test * mu))**2
summand = q**2 / (4 * np.pi**2) * coupling * phase * (1 + bose) * delta * w_mu
golden = (2 * np.pi / hbar * (t_test / eps)**2
          * summand.sum() * (q[1, 0] - q[0, 0]))
formula = (hop_strength(r_test, eps, r_test, True) * eps
           / (1 - np.exp(-eps / (kB * T0))))
assert abs(golden / formula - 1) < 5e-3

# Resistor formula against the biased master equation
for case in [(0.7, -0.4, 1.5, 1.3, 0.6, 0.9), (-2.0, -1.1, 3.0, 0.4, 2.0, 1.7)]:
    dv = 1e-3
    numeric = (master_current(*case, dv) - master_current(*case, -dv)) / (2 * dv)
    assert abs(numeric / chain_flow(*case) - 1) < 1e-5

# Integrals over log-rates and centre position
ax = np.arange(-40, 60, 0.5)
X, Y = np.meshgrid(ax, ax)
c3 = np.sum(1 / (np.exp(-X) + np.exp(-Y) + np.exp(X + Y))) * 0.25
assert abs(c3 / (gamma(1 / 3)**3 / 3) - 1) < 1e-4
for c in (0.3, 5.0):
    direct = 2 * quad(lambda y: 1 / (np.cosh(y) + c), 0, 40)[0]
    assert abs(direct / centre_integral(np.array(c)) - 1) < 1e-6
assert abs(energy_integral(2, 1.0) / I[2] - 1) < 1e-3

# Optimal trap positions by direct minimization of the series sum
nu, K, gap = optimum(2, T0, thickness)


def log_series(x):
    return np.log(np.exp(2 * x[0] / a) / G0
                  + np.exp(2 * (thickness - x[1]) / a) / G0
                  + np.exp(2 * (x[1] - x[0]) / a) / nu)


best = minimize(log_series, [2.5, 7.0], method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-12})
assert abs(best.x[1] - best.x[0] - gap) < 1e-4
assert abs(np.exp(-best.fun) / (K / 3) - 1) < 1e-6

# Prefactor and exponent from the direct integral in thick barriers
gaps = [optimum(2, T0, m * a)[2] for m in (100, 400)]
ratios = [brute_G(T0, m * a) / closed_G(2, T0, m * a) for m in (100, 400)]
limit = (ratios[1] * gaps[1] - ratios[0] * gaps[0]) / (gaps[1] - gaps[0])
assert abs(limit - 1) < 5e-3
thick_slope = slope(lambda T: brute_G(T, 100 * a), T0)
thick_pred = 4 / 3 + a / (3 * gaps[0])
assert abs(thick_slope - thick_pred) < 2e-3

# Two separate charge windows at strong repulsion
strong = 2 * gamma(1 / 3)**3 / 3 * I[2]
two_windows = repulsion_number(30.0) / strong
assert abs(two_windows - 1) < 1e-2

# Worked example and neglected effects
kT = kB * T0
G = {n: closed_G(n, T0, thickness) for n in (1, 2, 3)}
assert G[2] > G[1] and G[2] > G[3]
x1 = a / 2 * np.log(G0 / K)
x2 = x1 + gap
m = np.arange(-20000, 20001)
images = np.sum(1 / np.abs(x2 - x1 - 2 * m * thickness)
                - 1 / np.abs(x2 + x1 - 2 * m * thickness))
U = e / (4 * np.pi * sc.epsilon_0 * kappa) * 1e9 * images
U_ratio = repulsion_number(U / kT) / strong
free_ratio = repulsion_number(0.0) / strong
spin_ratio = (energy_integral(2, 0.5, 2.0, 8.0)
              + energy_integral(2, 0.5, 0.5, 0.5)) / (2 * I[2])
ideal = brute_G(T0, thickness)
full = brute_G(T0, thickness, True)
grid_shift = brute_G(T0, thickness, True, 56) / full - 1
assert abs(grid_shift) < 1e-2
full_slopes = [slope(lambda T: brute_G(T, thickness, True), T)
               for T in (20.0, 40.0, 80.0)]
total_slope = slope(lambda T: sum(closed_G(n, T, thickness)
                                  for n in (1, 2, 3)), T0)
dress = deform**2 / (2 * np.pi**2 * rho * hbar * s**3)
zero_point = dress * quad(lambda q: q * form_factor(q)**2, 0, q_debye)[0]
thermal = dress * quad(lambda q: 2 * q * form_factor(q)**2
                       / np.expm1(hbar * s * q / kT), 1e-9, q_debye)[0]
direct_G = (2 * sc.e**2 / sc.h * area / (4 * np.pi * a * thickness)
            * np.exp(-2 * thickness / a))
one_chain = e / kT * K / 3 * 0.25**(1 / 3) / 3

print(f"thickness {thickness:.1f} nm; trap depth {depth:.2f} eV; mass {mass:.2f} m_e")
print(f"trap density {g*1e21:.2e} per cm3 eV; area {area*1e-12:.2f} mm2")
print(f"lead attempt rate {G0:.2e} 1/s; deformation potential {deform:.2f} eV")
print(f"mass density {density_SI:.0f} kg/m3; sound speed {sound_SI:.0f} m/s")
print(f"permittivity ratio {kappa:.1f}; Debye cutoff {q_debye:.1f} 1/nm")
print(f"temperature {T0:.1f} K; kT {kT*1e3:.3f} meV; bias {bias*1e3:.2f} mV")
print(f"decay length a {a:.4f} nm; d/a {thickness/a:.2f}")
print(f"hop prefactor nu {nu:.3e} 1/s; common rate K {K:.3e} 1/s")
print(f"optimal positions without occupation factors {x1:.3f} and {x2:.3f} nm; separation {gap:.3f} nm")
print(f"overlap energy at optimum {2*depth*a/gap*np.exp(-gap/a)*1e3:.4f} meV")
print(f"energy integral I2 {I[2]:.4f}; Gamma(1/3)^3 {gamma(1/3)**3:.4f}")
print(f"two-trap conductance G2 {G[2]:.3e} S = {G[2]/(area*1e-14):.3e} S/cm2")
print(f"current {G[2]*bias:.3e} A; density {G[2]*bias/(area*1e-14):.3e} A/cm2")
print(f"G2 / conductance of one optimal zero-energy chain {G[2]/one_chain:.3e}")
print(f"ideal exponent {4/3:.4f}; with gap factor {4/3+a/(3*gap):.4f}")
print(f"d=100a exponent: direct {thick_slope:.5f}, predicted {thick_pred:.5f}")
print(f"direct/closed G2: d=100a {ratios[0]:.4f}, d=400a {ratios[1]:.4f}")
print(f"direct/closed G2 extrapolated to infinite thickness {limit:.5f}")
print(f"golden rule quadrature/formula {golden/formula:.5f}")
print(f"example: direct ideal/closed G2 {ideal/G[2]:.4f}")
print(f"example: direct with full phonon rate/closed G2 {full/G[2]:.4f}")
print(f"relative shift on finer energy grid {grid_shift:.1e}")
for T, y in zip((20, 40, 80), full_slopes):
    print(f"full phonon rate, strong repulsion: local exponent at {T} K {y:.3f}")
print(f"phonon window: hbar s/gap {hbar*s/gap/kB:.1f} K; hbar s/a {hbar*s/a/kB:.1f} K")
print(f"screened repulsion U {U*1e3:.2f} meV; U/kT {U/kT:.2f}")
print(f"G2 at this U / strong-repulsion G2 {U_ratio:.4f}")
print(f"G2 at U=0 / strong-repulsion G2 {free_ratio:.4f}")
print(f"G2 at U/kT=30 / strong-repulsion G2 {two_windows:.5f}")
print(f"G2 with spin / spinless G2 {spin_ratio:.4f}")
print(f"hop dressing exponent without site interference: zero-point {zero_point:.3f}, thermal {thermal:.4f}")
print(f"change of ln K per kT of level energy {thickness/(3*a)*kT/depth:.4f}")
print(f"one-trap G1 {G[1]:.3e} S; G1/G2 {G[1]/G[2]:.4f}")
print(f"three-trap G3 (three of six charge windows) {G[3]:.3e} S; G3/G2 {G[3]/G[2]:.4f}")
print(f"local exponent of closed G1+G2+G3, three of six three-trap windows {total_slope:.3f}")
print(f"direct tunnelling (order of magnitude) {direct_G:.1e} S")
print(f"eV/kT {bias/kT:.3f}; field {bias/thickness*10:.2e} MV/cm")
print("tests ok")
```

Output:

```
thickness 10.0 nm; trap depth 0.60 eV; mass 0.40 m_e
trap density 5.00e+18 per cm3 eV; area 1.00 mm2
lead attempt rate 1.00e+14 1/s; deformation potential 1.00 eV
mass density 2000 kg/m3; sound speed 8000 m/s
permittivity ratio 5.0; Debye cutoff 15.0 1/nm
temperature 40.0 K; kT 3.447 meV; bias 0.50 mV
decay length a 0.3984 nm; d/a 25.10
hop prefactor nu 2.940e+14 1/s; common rate K 7.752e+06 1/s
optimal positions without occupation factors 3.262 and 6.738 nm; separation 3.477 nm
overlap energy at optimum 0.0223 meV
energy integral I2 6.2041; Gamma(1/3)^3 19.2260
two-trap conductance G2 4.410e-06 S = 4.410e-04 S/cm2
current 2.205e-09 A; density 2.205e-07 A/cm2
G2 / conductance of one optimal zero-energy chain 1.748e+05
ideal exponent 1.3333; with gap factor 1.3715
d=100a exponent: direct 1.34326, predicted 1.34350
direct/closed G2: d=100a 1.0249, d=400a 1.0062
direct/closed G2 extrapolated to infinite thickness 1.00000
golden rule quadrature/formula 1.00003
example: direct ideal/closed G2 1.0932
example: direct with full phonon rate/closed G2 0.7919
relative shift on finer energy grid -5.1e-07
full phonon rate, strong repulsion: local exponent at 20 K 1.638
full phonon rate, strong repulsion: local exponent at 40 K 1.440
full phonon rate, strong repulsion: local exponent at 80 K 1.299
phonon window: hbar s/gap 17.6 K; hbar s/a 153.4 K
screened repulsion U 43.99 meV; U/kT 12.76
G2 at this U / strong-repulsion G2 0.9932
G2 at U=0 / strong-repulsion G2 0.6061
G2 at U/kT=30 / strong-repulsion G2 0.99991
G2 with spin / spinless G2 1.2444
hop dressing exponent without site interference: zero-point 0.480, thermal 0.0163
change of ln K per kT of level energy 0.0481
one-trap G1 3.156e-07 S; G1/G2 0.0716
three-trap G3 (three of six charge windows) 1.784e-06 S; G3/G2 0.4045
local exponent of closed G1+G2+G3, three of six three-trap windows 1.634
direct tunnelling (order of magnitude) 2.5e-16 S
eV/kT 0.145; field 5.00e-04 MV/cm
tests ok
```
